**Evaporative self-cooling of a steady precursor flow**

To first order in the cooling, the steady molar flow is F = F0/(1+β), with β = F0H²/(KRT0²). Here F0 is the flow with the liquid at the surroundings' temperature T0, H is the molar vaporisation enthalpy, K is the thermal conductance to the evaporating surface and R is the gas constant. The program asserts that the vapour-pressure slope from Peng–Robinson phase equilibrium agrees with the enthalpy route, and that an internal-energy account gives the heat per drawn mole. For an ideal vapour with constant H and a flow proportional to its vapour pressure, it solves the nonlinear heat balance and asserts the second-order error of the linear result, its lower-bound property at four values of β for H > 2RT0, and a reversed case for H < 2RT0. Further assertions cover the response to valve opening, other flow laws, the relaxation rate and fast pulsing. For a model ammonia cylinder with F0 = 3.00 slm, the output shows β = 0.262, a linear flow of 2.38 slm and an exponential-law flow of 2.42 slm. Among the neglected effects computed, halving K with the wetted wall matters most and lowers the flow to 2.06 slm.

## Numerical check

```python
"""
Result under test: evaporative self-cooling lowers a steady precursor flow to
    F = F0 / (1 + beta),   beta = F0 H^2 / (K R T0^2),
to first order in the cooling.
F0: molar flow with the liquid at the surroundings' temperature T0
H: molar vaporisation enthalpy, K: thermal conductance to the surface
R: gas constant, eps = R T0 / H
Steady states are found from the full nonlinear balance, and vapour properties
from phase equilibrium of the Peng-Robinson equation of state.
SI units inside; slm = standard litre per minute (0 C, 1 atm).
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

R = constants.R
SLM = 1e-3 / 60 * constants.atm / (R * constants.zero_Celsius)  # mol/s

# Rough typical inputs for an ammonia cylinder
T0 = 295.0
K = 5.0
F0 = 3.0 * SLM
T_CRIT, P_CRIT, ACENTRIC = 405.0, 113e5, 0.25
MOLAR_MASS = 0.017
FILL = 1200.0
LIQUID_HEAT_CAPACITY = 80.0
VESSEL_HEAT_CAPACITY = 24e3
INNER_CONDUCTANCE = 20.0
SURFACE_AREA = 0.04
CONVECTION_REFERENCE = 10.0
HEAT_RATIO = 1.3
DUTY = 0.2


def saturation(T):
    """Return p, Zv, Zl and residual enthalpies hv, hl at coexistence."""
    kappa = 0.37464 + 1.54226 * ACENTRIC - 0.26992 * ACENTRIC**2
    root_alpha = 1 + kappa * (1 - np.sqrt(T / T_CRIT))
    a_crit = 0.45724 * (R * T_CRIT)**2 / P_CRIT
    a = a_crit * root_alpha**2
    da_dT = -a_crit * kappa * root_alpha / np.sqrt(T * T_CRIT)
    b = 0.07780 * R * T_CRIT / P_CRIT
    s2 = np.sqrt(2.0)

    def phases(p):
        A, B = a * p / (R * T)**2, b * p / (R * T)
        roots = np.roots([1, B - 1, A - 3 * B**2 - 2 * B,
                          -(A * B - B**2 - B**3)])
        real = np.sort(roots[np.abs(roots.imag) < 1e-9].real)
        assert len(real) == 3, "two phases are needed"
        Z = np.array([real[-1], real[0]])
        log_term = np.log((Z + (1 + s2) * B) / (Z + (1 - s2) * B))
        ln_phi = Z - 1 - np.log(Z - B) - A / (2 * s2 * B) * log_term
        h = R * T * (Z - 1) + (T * da_dT - a) / (2 * s2 * b) * log_term
        return Z, ln_phi, h

    p = P_CRIT * np.exp(5.373 * (1 + ACENTRIC) * (1 - T_CRIT / T))
    for _ in range(30):
        Z, ln_phi, h = phases(p)
        p *= np.exp(ln_phi[1] - ln_phi[0])
    Z, ln_phi, h = phases(p)
    assert abs(ln_phi[1] - ln_phi[0]) < 1e-9
    return p, Z[0], Z[1], h[0], h[1]


def settle(uncooled, shape, heat, inflow, lowest):
    """Temperature at which heat inflow equals evaporation heat."""
    return brentq(lambda T: inflow(T0 - T) - heat(T) * uncooled * shape(T),
                  lowest, T0, xtol=1e-13, rtol=1e-15)


def pressure_ratio(T, H):
    return np.exp(-(H / R) * (1 / T - 1 / T0))


def reduced_flow(beta, H, shape=None):
    """Full nonlinear F/F0 and temperature at a given beta."""
    law = shape or (lambda T: pressure_ratio(T, H))
    conductance = H**2 / (beta * R * T0**2)
    T = settle(1.0, law, lambda T: H, lambda d: conductance * d, 0.05 * T0)
    return law(T), T


# Vapour-pressure slope from equilibrium against the enthalpy route
for T in (200.0, 250.0, T0):
    _, zv, zl, hv, hl = saturation(T)
    numeric = np.log(saturation(T + 0.05)[0] / saturation(T - 0.05)[0]) / 0.1
    ideal = (hv - hl) / (R * T**2)
    assert abs(numeric / (ideal / (zv - zl)) - 1) < 1e-5
    if T == 200.0:
        assert abs(numeric / ideal - 1) < 0.02

p0, zv0, zl0, hv0, hl0 = saturation(T0)
H = hv0 - hl0
eps = R * T0 / H
beta = F0 * H**2 / (K * R * T0**2)

# Heat needed to draw vapour from a closed cylinder at constant temperature
vv, vl = zv0 * R * T0 / p0, zl0 * R * T0 / p0
volume = 1.5 * FILL * vl


def internal_energy(total):
    vapour = (volume - total * vl) / (vv - vl)
    return ((total - vapour) * (hl0 - p0 * vl) + vapour * (hv0 - p0 * vv))


drawn = 1.0
heat_drawn = internal_energy(FILL - drawn) - internal_energy(FILL) + drawn * hv0
assert abs(heat_drawn / (drawn * H * vv / (vv - vl)) - 1) < 1e-7

# Accuracy of linearisation, its bound, and the reversed case
small = 1e-3
curvature = (reduced_flow(small, H)[0] - 1 / (1 + small)) / small**2
assert abs(curvature - (0.5 - eps)) < 0.005
assert H > 2 * R * T0
for trial in (0.01, 0.1, 1.0, 10.0):
    assert reduced_flow(trial, H)[0] > 1 / (1 + trial)
assert reduced_flow(0.1, 1.5 * R * T0)[0] < 1 / 1.1
ceiling_multiple = 10 * reduced_flow(10.0, H)[0]
assert ceiling_multiple > 1

# Response to valve opening at a strongly cooled operating point
strong = 0.8
ratio_s, T_s = reduced_flow(strong, H)
local_gain = strong * ratio_s * (T0 / T_s)**2
step = 1e-4
upper = (1 + step) * reduced_flow(strong * (1 + step), H)[0]
lower = (1 - step) * reduced_flow(strong * (1 - step), H)[0]
response = np.log(upper / lower) / np.log((1 + step) / (1 - step))
assert abs(response - 1 / (1 + local_gain)) < 1e-6

# Other flow laws: first-order loss divided by beta
laws = {
    "choked orifice": (lambda T: pressure_ratio(T, H) * np.sqrt(T0 / T),
                       1 - eps / 2),
    "viscous, p squared": (lambda T: pressure_ratio(T, H)**2, 2.0),
    "back-pressure p0/2": (lambda T: 2 * pressure_ratio(T, H) - 1, 2.0),
    "carrier gas, P=5 p0": (lambda T: 4 * pressure_ratio(T, H)
                            / (5 - pressure_ratio(T, H)), 1.25),
}
law_gains = {}
for name, (law, expected) in laws.items():
    law_gains[name] = (1 - reduced_flow(1e-4, H, law)[0]) / 1e-4
    assert abs(law_gains[name] - expected) < 2e-3

# Relaxation, with time in units of heat capacity / K
cooling_scale = strong * R * T0**2 / H
offset = 0.01
run = solve_ivp(lambda t, T: T0 - T - cooling_scale * pressure_ratio(T, H),
                (0, 1), [T_s + offset], rtol=1e-11, atol=1e-12)
decay_rate = np.log(offset / (run.y[0, -1] - T_s))
assert abs(decay_rate / (1 + local_gain) - 1) < 1e-3

# Fast pulsing: fourth-order step while open, exact recovery while closed
period = 0.01
open_time = DUTY * period


def open_slope(T):
    return T0 - T - cooling_scale * pressure_ratio(T, H)


T = T0
for _ in range(1000):
    T_start = T
    k1 = open_slope(T)
    k2 = open_slope(T + open_time * k1 / 2)
    k3 = open_slope(T + open_time * k2 / 2)
    k4 = open_slope(T + open_time * k3)
    T_end = T + open_time * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    T = T0 + (T_end - T0) * np.exp(-(period - open_time))
pulsed = pressure_ratio((T_start + T_end) / 2, H)
assert abs(pulsed / reduced_flow(DUTY * strong, H)[0] - 1) < 1e-3
weak_duty_loss = (1 - reduced_flow(DUTY * small, H)[0]) / small
assert abs(weak_duty_loss - DUTY) < 1e-3


# Real vapour, variable enthalpy and the vapour left in the cylinder
def real_pressure(T):
    return saturation(T)[0] / p0


def real_heat(T):
    _, zv, zl, hv, hl = saturation(T)
    return (hv - hl) * zv / (zv - zl)


def wall_inflow(d):
    return K * d


T_weak = settle(1e-3 * F0, real_pressure, real_heat, wall_inflow, 250.0)
real_gain = (1 - real_pressure(T_weak)) / (1e-3 * beta)
assert abs(real_gain / (zv0 / (zv0 - zl0)**2) - 1) < 2e-3

# Worked example and neglected effects
linear_ratio = 1 / (1 + beta)
full_ratio, T_full = reduced_flow(beta, H)


def simple_pressure(T):
    return pressure_ratio(T, H)


def constant_heat(T):
    return H


def effect(shape, heat, inflow):
    T = settle(F0, shape, heat, inflow, 240.0)
    return F0 * shape(T) / SLM


K_inner = 1 / (1 / K + 1 / INNER_CONDUCTANCE)
effects = {
    "full exponential law": full_ratio * F0 / SLM,
    "same + orifice T factor": effect(laws["choked orifice"][0],
                                      constant_heat, wall_inflow),
    "real vapour, variable H": effect(real_pressure, real_heat, wall_inflow),
    "real vapour + ideal-gas orifice factor": effect(
        lambda T: real_pressure(T) * np.sqrt(T0 / T), real_heat, wall_inflow),
    "exponential, K~dT^(1/4)": effect(
        simple_pressure, constant_heat,
        lambda d: K * d * (d / CONVECTION_REFERENCE)**0.25),
    "exponential, inner resistance": effect(
        simple_pressure, constant_heat, lambda d: K_inner * d),
    "exponential, half wetted wall": effect(
        simple_pressure, constant_heat, lambda d: K * d / 2),
}
heat_capacity = FILL * LIQUID_HEAT_CAPACITY + VESSEL_HEAT_CAPACITY
gain_full = beta * full_ratio * (T0 / T_full)**2
settling = heat_capacity / (K * (1 + gain_full))
used = 3 * settling * F0 * full_ratio / FILL
kinetic_limit = (SURFACE_AREA * p0
                 / np.sqrt(2 * np.pi * MOLAR_MASS * R * T0))
choke = (2 / (HEAT_RATIO + 1))**(HEAT_RATIO / (HEAT_RATIO - 1))

print("INPUTS (rough typical values)")
print(f"T0 = {T0:.0f} K; K = {K:.1f} W/K")
print(f"F0 = {F0/SLM:.2f} slm = {F0*1e3:.3f} mmol/s")
print(f"critical point: {T_CRIT:.0f} K, {P_CRIT/1e5:.0f} bar")
print(f"acentric factor = {ACENTRIC:.2f}; molar mass = {MOLAR_MASS*1e3:.0f} g/mol")
print(f"fill = {FILL:.0f} mol; liquid heat = {LIQUID_HEAT_CAPACITY:.0f} J/(mol K)")
print(f"vessel heat capacity = {VESSEL_HEAT_CAPACITY/1e3:.0f} kJ/K")
print(f"inner conductance = {INNER_CONDUCTANCE:.0f} W/K; surface = {SURFACE_AREA:.2f} m2")
print(f"convection reference dT = {CONVECTION_REFERENCE:.0f} K; cp/cv = {HEAT_RATIO:.1f}")
print("PENG-ROBINSON AMMONIA AT T0")
print(f"H = {H/1e3:.2f} kJ/mol; vapour pressure = {p0/1e5:.2f} bar")
print(f"Zv = {zv0:.4f}; Zl = {zl0:.4f}; Zv-Zl = {zv0-zl0:.4f}")
print(f"heat per drawn mole / H = {vv/(vv-vl):.4f}")
print("LINEAR RESULT")
print(f"eps = {eps:.4f}; R T0^2/H = {R*T0**2/H:.2f} K; beta = {beta:.4f}")
print(f"F/F0 = {linear_ratio:.4f}")
print(f"F = {linear_ratio*F0/SLM:.3f} slm = {linear_ratio*F0*1e3:.3f} mmol/s")
print(f"cooling = {H*F0*linear_ratio/K:.2f} K")
print(f"apparent flow ceiling = {F0/beta/SLM:.2f} slm")
print("FULL EXPONENTIAL LAW")
print(f"F/F0 = {full_ratio:.4f}; cooling = {T0-T_full:.2f} K")
print(f"linear minus full, relative = {100*(linear_ratio/full_ratio-1):.2f} %")
print(f"leading estimate of (full-linear)/F0 = {(0.5-eps)*beta**2:.4f}")
print(f"cylinder pressure = {p0*full_ratio/1e5:.2f} bar")
print(f"choked below downstream pressure = {choke*p0*full_ratio/1e5:.2f} bar")
print("beta, linear F/F0, full F/F0")
for trial in (0.1, 0.3, 1.0, 3.0):
    print(f"{trial:.1f}, {1/(1+trial):.4f}, {reduced_flow(trial, H)[0]:.4f}")
print(f"full flow / apparent ceiling at beta=10: {ceiling_multiple:.3f}")
print("CHECKS AT beta = 0.8")
print(f"d ln F/d ln C = {response:.4f}; local formula = {1/(1+local_gain):.4f}")
print(f"decay rate = {decay_rate:.4f} K/Cth; local formula = {1+local_gain:.4f}")
print(f"pulsed open F/F0 = {pulsed:.4f} at duty = {DUTY:.1f}")
print("FACTOR g MULTIPLYING beta")
for name, value in law_gains.items():
    print(f"{name}: {value:.4f}")
print(f"real vapour: {real_gain:.4f}")
print("FLOW WITH NEGLECTED EFFECTS")
for name, value in effects.items():
    print(f"{name}: {value:.3f} slm")
print(f"kinetic evaporation: F0/limit = {F0/kinetic_limit:.1e}")
print("TIME AND PULSING IN THE EXAMPLE")
print(f"total heat capacity = {heat_capacity/1e3:.0f} kJ/K")
print(f"settling time = {settling/3600:.2f} h; fill used in three at final steady flow = {100*used:.1f} %")
print(f"linear open flow at duty {DUTY:.1f} = {F0/(1+DUTY*beta)/SLM:.3f} slm")
print("finished without a failed check")
```

It prints:

```
INPUTS (rough typical values)
T0 = 295 K; K = 5.0 W/K
F0 = 3.00 slm = 2.231 mmol/s
critical point: 405 K, 113 bar
acentric factor = 0.25; molar mass = 17 g/mol
fill = 1200 mol; liquid heat = 80 J/(mol K)
vessel heat capacity = 24 kJ/K
inner conductance = 20 W/K; surface = 0.04 m2
convection reference dT = 10 K; cp/cv = 1.3
PENG-ROBINSON AMMONIA AT T0
H = 20.61 kJ/mol; vapour pressure = 9.24 bar
Zv = 0.9169; Zl = 0.0119; Zv-Zl = 0.9050
heat per drawn mole / H = 1.0131
LINEAR RESULT
eps = 0.1190; R T0^2/H = 35.11 K; beta = 0.2618
F/F0 = 0.7925
F = 2.377 slm = 1.768 mmol/s
cooling = 7.29 K
apparent flow ceiling = 11.46 slm
FULL EXPONENTIAL LAW
F/F0 = 0.8055; cooling = 7.41 K
linear minus full, relative = -1.61 %
leading estimate of (full-linear)/F0 = 0.0261
cylinder pressure = 7.44 bar
choked below downstream pressure = 4.06 bar
beta, linear F/F0, full F/F0
0.1, 0.9091, 0.9119
0.3, 0.7692, 0.7849
1.0, 0.5000, 0.5531
3.0, 0.2500, 0.3280
full flow / apparent ceiling at beta=10: 1.533
CHECKS AT beta = 0.8
d ln F/d ln C = 0.6491; local formula = 0.6491
decay rate = 1.5407 K/Cth; local formula = 1.5406
pulsed open F/F0 = 0.8683 at duty = 0.2
FACTOR g MULTIPLYING beta
choked orifice: 0.9404
viscous, p squared: 1.9994
back-pressure p0/2: 1.9995
carrier gas, P=5 p0: 1.2498
real vapour: 1.1190
FLOW WITH NEGLECTED EFFECTS
full exponential law: 2.416 slm
same + orifice T factor: 2.442 slm
real vapour, variable H: 2.357 slm
real vapour + ideal-gas orifice factor: 2.381 slm
exponential, K~dT^(1/4): 2.389 slm
exponential, inner resistance: 2.313 slm
exponential, half wetted wall: 2.060 slm
kinetic evaporation: F0/limit = 9.8e-07
TIME AND PULSING IN THE EXAMPLE
total heat capacity = 120 kJ/K
settling time = 5.46 h; fill used in three at final steady flow = 8.8 %
linear open flow at duty 0.2 = 2.851 slm
finished without a failed check
```
